\section*{Question: two steps or one hot Fermi function in a biased gold wire?}

I have a diffusive gold wire, $20\ \mu\mathrm{m}$ long, between two large contacts at $0.1$ K, with $U=0.4$ mV across it. Which electron distribution should I expect along the wire if there is no inelastic scattering at all? And which one if the electrons collide rapidly with each other but not with phonons? Electron-electron collisions conserve the total energy of the electrons, so I would have guessed that they change nothing. Does the length matter?

\section*{Answer}

The energy density at each point is indeed the same in both cases, but the distribution is not. Without inelastic scattering it has two steps. With fast electron-electron collisions it is a local Fermi function, whose temperature in the middle of your wire is $1.28$ K. The problems below build this up, each with its solution.

\textbf{Conventions.} The electron charge is $-e$ with $e>0$, and $k$ is Boltzmann's constant. The position $x$ is in units of the length $L$, so $0\le x\le 1$. The energy $E$ is the total energy, kinetic plus electrostatic, counted from the electrochemical potential of the contact at $x=0$. The contact at $x=1$ is at voltage $+U$, with $U>0$, so its electrochemical potential is $-eU$. Both contacts are at temperature $T$, and
\begin{equation}
f_F(E)=\frac{1}{e^{E/kT}+1}.
\end{equation}

\textbf{Model.} The wire is a normal metal much longer than its elastic mean free path, in a steady state, with ideal contacts. The diffusion coefficient $D$ and the density of states $\nu$ are constant over the energies involved. Phonon scattering is left out throughout. The numbers at the end belong to this model of your wire.

\subsection*{Problem 1: no inelastic scattering}

Find the occupation $f(x,E)$ when all scattering is elastic.

\textbf{Solution.} Electrons of energy $E$ diffuse with the particle current density per unit energy
\begin{equation}
j(x,E)=-\frac{D\nu}{L}\frac{\partial f}{\partial x}.
\end{equation}
Elastic scattering in a static potential keeps $E$ fixed, so electrons are conserved at each energy separately. In the steady state $\partial j/\partial x=0$, hence
\begin{equation}
\frac{\partial^2 f}{\partial x^2}=0 .
\end{equation}
At fixed $E$ the solution is a straight line in $x$. The contacts fix its ends: $f(0,E)=f_F(E)$ and $f(1,E)=f_F(E+eU)$. Therefore
\begin{equation}
f(x,E)=(1-x)\,f_F(E)+x\,f_F(E+eU).
\label{eq:ds}
\end{equation}

\subsection*{Problem 2: the two steps}

What does \eqref{eq:ds} look like for $T\to0$, and what does a finite $T$ do halfway between the steps?

\textbf{Solution.} For $T\to0$ each contact function becomes a sharp step, one at $E=0$ and one at $E=-eU$:
\begin{equation}
f(x,E)=\begin{cases}1, & E<-eU\\ 1-x, & -eU<E<0\\ 0, & E>0.\end{cases}
\end{equation}
The plateau height falls linearly along the wire, while the steps stay at the same energies. Inside the wire this is no Fermi function: one with a positive temperature falls strictly with $E$, and one at zero temperature has no plateau between 0 and 1.

At finite $T$, put $E=-eU/2$ and $q=f_F(eU/2)$. Since $f_F(-eU/2)=1-q$,
\begin{equation}
f(x,-eU/2)=(1-x)(1-q)+xq=1-x-(1-2x)\,q .
\end{equation}
The correction vanishes in the middle of the wire, and everywhere as $kT/eU\to0$.

\subsection*{Problem 3: number and energy in a Fermi function}

Let $\theta$ be the unit step function, and define
\begin{equation}
n=\int\left[f-\theta(-E)\right]dE,\qquad
w=\int E\left[f-\theta(-E)\right]dE .
\end{equation}
Times $\nu$, these are the electron number and energy per volume relative to a filled sea up to $E=0$. Evaluate them for a Fermi function with electrochemical potential $\mu$ and temperature $T_e$.

\textbf{Solution.} Split the bracket into $[f-\theta(\mu-E)]+[\theta(\mu-E)-\theta(-E)]$. The second part contributes $\mu$ to $n$ and $\int_0^\mu E\,dE=\mu^2/2$ to $w$, for either sign of $\mu$.

The first part is odd in $s=E-\mu$, so it adds nothing to $n$. In $w$, with $E=\mu+s$, the term with $\mu$ drops out for the same reason, and the rest is
\begin{equation}
2\int_0^\infty\frac{s\,ds}{e^{s/kT_e}+1}=2\,(kT_e)^2\,\frac{\pi^2}{12}.
\end{equation}
Together,
\begin{equation}
n=\mu,\qquad w=\frac{\mu^2}{2}+\frac{\pi^2}{6}(kT_e)^2 .
\label{eq:mom}
\end{equation}

\subsection*{Problem 4: fast electron-electron collisions}

Now let electrons exchange energy with each other so fast that $f$ is a local Fermi function. Find $\mu(x)$ and $T_e(x)$.

\textbf{Solution.} With a collision term $C[f]$, the steady state obeys
\begin{equation}
\frac{\partial^2 f}{\partial x^2}+\frac{L^2}{D}\,C[f]=0 .
\label{eq:kin}
\end{equation}
Fast collisions make the deviation of $f$ from a Fermi function small. The collision term cannot be dropped, though, because this small deviation is multiplied by a large rate. What helps is that local collisions between electrons conserve their number and total energy:
\begin{equation}
\int C\,dE=0,\qquad \int E\,C\,dE=0 .
\end{equation}
Integrating \eqref{eq:kin} over $E$, with weights 1 and $E$, removes $C$ and leaves
\begin{equation}
\frac{d^2n}{dx^2}=0,\qquad \frac{d^2w}{dx^2}=0 .
\end{equation}
Both $n$ and $w$ are straight lines between their contact values. From \eqref{eq:mom} with $\mu=0$ at one end and $\mu=-eU$ at the other,
\begin{equation}
n=-eUx,\qquad w=\frac{\pi^2}{6}(kT)^2+\frac{(eU)^2}{2}\,x .
\label{eq:lines}
\end{equation}
The shape of $f$ inside the wire has not been used yet, so \eqref{eq:lines} also holds for the two-step function. This is the part of your guess that is right: collisions leave the number and energy densities alone. They rearrange the electrons within those two constraints.

Now insert the local Fermi function. Equation \eqref{eq:mom} gives $\mu=-eUx$ and
\begin{equation}
\frac{(eU)^2x^2}{2}+\frac{\pi^2}{6}(kT_e)^2=\frac{\pi^2}{6}(kT)^2+\frac{(eU)^2}{2}\,x ,
\end{equation}
so that
\begin{equation}
T_e(x)^2=T^2+\frac{3}{\pi^2}\left(\frac{eU}{k}\right)^2x(1-x).
\label{eq:hot}
\end{equation}

\textbf{Check by heat balance.} Let $\sigma$ be the conductivity. The Wiedemann-Franz law gives the thermal conductivity $\kappa=\pi^2k^2\sigma T_e/(3e^2)$. Joule heat $\sigma U^2/L^2$ per volume must be carried off by conduction, which requires
\begin{equation}
\frac{\pi^2k^2}{3e^2}\,\frac{d}{dx}\left(T_e\frac{dT_e}{dx}\right)=-U^2 .
\end{equation}
Since $T_e\,dT_e/dx=\tfrac12\,d(T_e^2)/dx$ and \eqref{eq:hot} has $d^2(T_e^2)/dx^2=-(6/\pi^2)(eU/k)^2$, the balance holds.

\subsection*{Problem 5: telling the two apart by noise}

Let $G$ be the conductance of the wire and $S$ the one-sided spectral density of its current noise at low frequency. For a diffusive wire, Nagaev's formula reads
\begin{equation}
S=4G\int_0^1dx\int dE\,f(1-f)\equiv 4kT_N\,G ,
\end{equation}
which defines a noise temperature $T_N$. Find $T_N$ for both distributions.

\textbf{Solution, two steps.} Write $f_1=f_F(E)$ and $f_2=f_F(E+eU)$. Inserting \eqref{eq:ds} gives
\begin{equation}
f(1-f)=(1-x)f_1(1-f_1)+x f_2(1-f_2)+x(1-x)(f_1-f_2)^2 .
\end{equation}
Each of the first two products integrates over $E$ to $kT$, apart from its prefactor. For the last term, use
\begin{equation}
(f_1-f_2)^2=f_1(1-f_2)+f_2(1-f_1)-f_1(1-f_1)-f_2(1-f_2)
\end{equation}
and the identity
\begin{equation}
f_1(1-f_2)+f_2(1-f_1)=(f_1-f_2)\coth\frac{eU}{2kT}.
\end{equation}
Because $\int(f_1-f_2)\,dE=eU$, the square integrates to $eU\coth(eU/2kT)-2kT$. With $\int_0^1x(1-x)\,dx=1/6$,
\begin{equation}
T_N=\frac{2T}{3}+\frac{eU}{6k}\coth\frac{eU}{2kT}.
\label{eq:nds}
\end{equation}

\textbf{Solution, hot electrons.} For a Fermi function $\int f(1-f)\,dE=kT_e$, so $T_N$ is the mean of $T_e$ along the wire. Set $A=(3/\pi^2)(eU/k)^2$ and let $T_m=\sqrt{T^2+A/4}$ be the temperature at $x=1/2$. With $u=x-1/2$ the integrand is $\sqrt{T_m^2-Au^2}$, and
\begin{equation}
T_N=\frac{T}{2}+\frac{T_m^2}{\sqrt A}\arcsin\frac{\sqrt A}{2T_m}.
\label{eq:nhot}
\end{equation}

For $T\to0$ the two results become $eU/6k$ and $\sqrt3\,eU/8k$. In terms of the current $I=GU$ this means $S=\tfrac13\,2eI$ for two steps and $S=\tfrac{\sqrt3}{4}\,2eI$ for hot electrons.

\subsection*{Problem 6: your wire}

Evaluate both cases for $L=20\ \mu\mathrm{m}$, $U=0.4$ mV and $T=0.1$ K.

\textbf{Solution.} The voltage corresponds to $eU/k=4.64$ K, which is $46.4$ times the contact temperature. Along the wire, the zero-temperature plateau height $1-x$ and the hot-electron parameters are:

\begin{center}
\begin{tabular}{ccccc}
$x$ & position ($\mu$m) & plateau $1-x$ & $\mu$ (meV) & $T_e$ (K)\\
\hline
$1/20$ & 1.0 & 0.95 & $-0.02$ & 0.567\\
$1/4$ & 5.0 & 0.75 & $-0.10$ & 1.11\\
$1/2$ & 10.0 & 0.50 & $-0.20$ & 1.28\\
$3/4$ & 15.0 & 0.25 & $-0.30$ & 1.11
\end{tabular}
\end{center}

The temperature profile is symmetric about the middle, where $T_e$ is more than ten times $T$. At that point the occupations, from \eqref{eq:ds} and from the Fermi function with $\mu=-eU/2$ and $T_e=T_m$, are:

\begin{center}
\begin{tabular}{cccc}
$E/eU$ & $E$ (meV) & two steps & hot electrons\\
\hline
$-5/4$ & $-0.5$ & 1.000 & 0.938\\
$-3/4$ & $-0.3$ & 0.500 & 0.712\\
$-1/4$ & $-0.1$ & 0.500 & 0.288\\
$1/4$ & $0.1$ & 0 & 0.062
\end{tabular}
\end{center}

The two middle rows show the difference: the two-step function is flat there, while the Fermi function slopes. In the last row, collisions have lifted some electrons above the electrochemical potentials of both contacts.

The noise temperature is $0.840$ K for two steps, from \eqref{eq:nds}, and $1.01$ K for hot electrons, from \eqref{eq:nhot}. Collisions between electrons raise the noise even though they add no energy.

\textbf{Does the length matter?} At fixed $x$, $U$ and $T$, neither \eqref{eq:ds} nor \eqref{eq:hot} contains $L$. They do not contain $D$ or $\nu$ either. The length enters through \eqref{eq:kin}, where it multiplies the collision term by $L^2/D$. At given $D$ and given collision law, a longer wire therefore gives collisions more weight. Your $L$ and $U$ alone do not select one of the two cases; that also takes $D$ and the electron-electron collision rate.